# Why plasma implantation does not automatically dope trench sidewalls

A flat monitor wafer reports a dose of $10^{15}\ \mathrm{cm^{-2}}$. If the same dose is assumed on the sidewalls of micrometre trenches beside it, the device may fail: in the collisionless example worked below, only about $1$ to $2\times10^{12}$ ions per square centimetre reach those walls. The monitor is right about the surface it measures. The error lies in carrying its reading round a corner.

## The belief and its appeal

In a beamline implanter, ions come from one direction. In plasma implantation the workpiece sits in a plasma and is pulsed to a large negative voltage, so that ions are drawn from all around it. The field meets a conductor at right angles, so it seems that ions must strike every part of the surface at right angles, including trench walls. Hence the claim that the process is automatically conformal.

For a large body the argument is sound. If its radii of curvature greatly exceed the thickness of the sheath, the region of strong field between plasma and surface, then the sheath wraps round it and each patch looks like a flat wafer. Even inside a trench, the field really does end perpendicularly on the walls. The false step is to suppose that a fast ion follows a field line whose bend is much shorter than the distance over which the ion was accelerated.

## How thick the sheath is

Consider singly charged ions of mass $m$ in a steady, collisionless sheath. Let $V(y)$ be the potential drop from the sheath edge to a distance $y$ inside it, with $V=V_0$ at the wafer. Temperatures $T_e$ (electrons) and $T_i$ (transverse ion motion) are in volts, so $eT$ is an energy. The density at the sheath edge is $n$.

An ion entering with speed $u_0$ satisfies $\tfrac12mv^2=\tfrac12mu_0^2+eV$. Conservation of flux then gives, for small $V$, an ion density $n(1-eV/mu_0^2)$. The Boltzmann electron density is $n(1-V/T_e)$. Poisson's equation becomes

$$V''=\frac{en}{\varepsilon_0}\left(\frac1{T_e}-\frac{e}{mu_0^2}\right)V .$$

A drop that grows without oscillating needs a bracket that is not negative, so $mu_0^2\ge eT_e$. I take the minimum, the Bohm speed $u_B=\sqrt{eT_e/m}$.

Where $V\gg T_e$, electrons are absent and the entry energy is negligible. The ion speed is $\sqrt{2eV/m}$ and the ion density is $nu_B/\sqrt{2eV/m}=n\sqrt{T_e/2V}$. With the Debye length $\lambda_D=\sqrt{\varepsilon_0T_e/(en)}$, Poisson's equation reads

$$V''=\frac{T_e}{\lambda_D^2}\sqrt{\frac{T_e}{2V}} .$$

Multiply by $V'$ and integrate, taking $V'=0$ at $V=0$:

$$\tfrac12V'^2=\frac{\sqrt2\,T_e^{3/2}}{\lambda_D^2}V^{1/2},\qquad V'=\frac{2^{3/4}T_e^{3/4}}{\lambda_D}V^{1/4}.$$

Separating variables gives $\tfrac43V_0^{3/4}=2^{3/4}T_e^{3/4}s/\lambda_D$, and therefore

$$s=\frac{\sqrt2}{3}\,\lambda_D\left(\frac{2V_0}{T_e}\right)^{3/4}.$$

The same integration up to any $y$ gives $V=V_0(y/s)^{4/3}$. The field at the wafer is thus $E_w=4V_0/(3s)$.

Take BF$_2^+$ ions with $V_0=5000$ V, $n=10^{10}\ \mathrm{cm^{-3}}$ and $T_e=3$ V. The Debye length is 129 µm, and

$$s\approx0.471\times129\ \text{µm}\times(3333)^{3/4}\approx2.7\ \text{cm}.$$

Integrating the full equation, with electrons and entry speed retained, gives 2.80 cm measured from the point $V=T_e$. That is about 5% above Child's value of 2.66 cm. The wafer field is about 2% below Child's 2.504 kV/cm.

The trenches are 1 µm wide, 5 µm deep and repeat every 2 µm. The sheath is 26,600 times thicker than a trench is wide.

## What the sheath sees of the trench

Let $z$ be height above the wafer's top surface, $w$ the trench width, $h$ its depth and $p$ the array period. From Child's profile, $V''/V'=1/(3s)$ at the wafer, so space charge changes the field over a distance $w$ by a fraction $w/(3s)=1.25\times10^{-5}$. On the trench scale, Laplace's equation is therefore a good approximation. Above the surface its solution, relative to the wafer, is

$$\phi=\phi_0+E_wz+\sum_{k\ge1}a_k\cos\!\left(\frac{2\pi kx}{p}\right)e^{-2\pi kz/p}.$$

Each term satisfies Laplace's equation because the second derivatives in $x$ and $z$ cancel. Growing exponentials are excluded because the field becomes uniform far above the array.

The slowest ripple falls by $e^{-\pi}=0.0432$ per micrometre. A finite-difference solution for these trenches gives 0.0433. After 10 µm the factor is $2.3\times10^{-14}$, with more than 2.6 cm of sheath still above. The equipotentials are flat through almost the whole acceleration.

## How far the trench can turn an ion

Close to the mouth the field does bend towards the walls. Gauss's law gives its total effect without the detailed field.

Take the charge-free column between the trench's centre plane and a vertical plane at offset $x\le w/2$, running from the floor to a height where the field is uniform. Per unit trench length, the flux entering at the top is $E_wx$. By symmetry none crosses the centre plane. In a deep trench almost none reaches the floor, because the slowest mode between grounded walls, $\cos(\pi x/w)$, decays as $e^{-\pi|z|/w}$. The flux must leave through the side plane:

$$\int E_x\,dz=E_wx .$$

An ion crosses this region at nearly constant vertical speed $v_z=\sqrt{2eV_0/m}$ and hardly moves sideways meanwhile. Its sideways momentum is $mv_x=(e/v_z)\int E_x\,dz$, so

$$\frac{v_x}{v_z}=\frac{eE_wx}{mv_z^2}=\frac{E_wx}{2V_0}=\frac{2x}{3s}.$$

At fixed $s$ the voltage has cancelled: a stronger field pulls harder, but on a proportionally more energetic ion. This counts the applied field only; the ion's image attraction, treated below, turns ions passing within about 100 nm of a wall by more. The largest turn from the applied field, at $x=w/2$, is $w/(3s)=1.25\times10^{-5}$ rad. An ion followed through the computed field from $x=w/4$ turns by $6.26\times10^{-6}$ rad, in agreement with the formula.

In energy terms, the wafer field drops only 0.25 V across one trench width, while the ion carries 5000 eV. It crosses the bent field lines almost without noticing them.

The ratio $w/s$ also shows where the conclusion weakens. As $w$ approaches $s$ the predicted turn is no longer small and the derivation fails, which indicates that sheath-sized features need a full calculation.

## The dose that thermal motion brings

A flat sheath exerts no sideways force, so each ion keeps the transverse velocity with which it entered. Inside the trench I first leave out the ion's attraction to its own image charge in the wall, and return to it below. Let that velocity be Maxwellian, with $m\langle v_x^2\rangle=eT_i$. The slope $u=v_x/v_z$ is then Gaussian with standard deviation

$$\sigma=\sqrt{\frac{T_i}{2V_0}} .$$

For $T_i=0.05$ V this is $\sqrt{0.05/10000}=2.24\times10^{-3}$, or 0.128°. Over the full depth of the trench a typical ion drifts sideways by 11 nm, in an opening of 1000 nm.

To find the wall dose, let $F$ be the top-surface dose and $f(u)$ the distribution of slopes among arriving ions. Ions of slope $u>0$ that strike one wall at depths between $z$ and $z+dz$, with depth now counted positive downwards, crossed the mouth in a strip of width $u\,dz$. That strip lay a distance $uz$ from the wall, which must not exceed $w$. Their number per unit trench length is $F\,f(u)\,du\,u\,dz$. Dividing by $F\,dz$ and summing over slopes gives the wall-to-top dose ratio:

$$R(z)=\int_0^{w/z}u f(u)\,du=\frac{\sigma}{\sqrt{2\pi}}\left[1-e^{-w^2/(2\sigma^2z^2)}\right].$$

The second form uses $\int u\,e^{-u^2/2\sigma^2}du=-\sigma^2e^{-u^2/2\sigma^2}$. When the drift $\sigma z$ is much smaller than $w$, the exponential vanishes and

$$R=\frac{\sigma}{\sqrt{2\pi}}=\sqrt{\frac{T_i}{4\pi V_0}} .$$

Here $R=2.24\times10^{-3}/2.507=8.92\times10^{-4}$. From thermal motion alone, a top dose of $10^{15}\ \mathrm{cm^{-2}}$ is accompanied by $8.9\times10^{11}\ \mathrm{cm^{-2}}$ on each sidewall, about 1100 times less. A Monte Carlo count of two million ions gives $9.01\times10^{-4}$. About 18,000 of them strike a wall, so a statistical scatter of about 0.75% is expected, and the 1% difference is unremarkable.

Image attraction matters for the few ions that pass close to a wall. At a distance $d$ from a conducting wall its energy is $e^2/(16\pi\varepsilon_0d)$, or 0.036 eV at 10 nm, comparable with the thermal energy. A lightly doped silicon wall responds to so fast an ion as a dielectric, which weakens the attraction by $(\varepsilon-1)/(\varepsilon+1)\approx0.84$ and shortens the capture distance below by about 6%. An ion with no sideways velocity falls to the wall in a time $\tfrac{\pi}{2}\sqrt{8\pi\varepsilon_0md^3/e^2}$. The 36 ps flight down the trench is long enough to capture such ions from within 9 nm, whereas thermal drift alone collects from an average of 4.5 nm. Integrating the sideways motion with both effects gives a wall-averaged ratio of about $2.0\times10^{-3}$, or $2\times10^{12}\ \mathrm{cm^{-2}}$, with more near the mouth than near the floor. The formula for $R$ is therefore the thermal part only, but the wall still receives about 500 times less than the top.

The opposite regime shows what the bracket does. For a broad beam with $\sigma=0.3$, the shallow-depth formula would give 0.12 everywhere. The full expression averaged over the wall gives 0.0743, as does the Monte Carlo count, because the opposite edge of the trench shadows the lower wall.

Arrival is also not implantation. Wall hits are weighted by $v_x$, so with $a=eT_i/m$ their mean squared normal velocity is

$$\frac{\int_0^\infty v_x^3e^{-v_x^2/2a}dv_x}{\int_0^\infty v_xe^{-v_x^2/2a}dv_x}=\frac{2a^2}{a}=2a .$$

The mean energy of motion into the wall is therefore $\tfrac12m(2a)=eT_i$, or 0.05 eV, before image attraction adds about 1 eV in the last few ångströms. The ion's 5 keV is directed along the wall. On a smooth wall that normal motion cannot drive the ion into the solid, so the arriving dose is an upper limit on what these ions implant. Roughness can expose steeper facets.

## Could the plasma be made to follow the trench?

At fixed $V_0$ and $T_e$, $s\propto n^{-1/2}$. A sheath only 1 µm thick would need a density $n(s/w)^2=7.1\times10^{18}\ \mathrm{cm^{-3}}$. At the example's pressure of 0.5 mTorr and 300 K, the gas itself has $1.6\times10^{13}$ molecules per cubic centimetre.

Heating the ions does not rescue the idea either. To obtain $R=0.1$ even near the mouth, $T_i=4\pi V_0R^2=628$ V would be required.

Suppose instead that the arriving flux were completely randomised, following a cosine law. Direction components $(a,b)$ parallel to the wafer are then uniform over the unit disc. For each $b$, the sine $q=a/\sqrt{1-b^2}$ of the angle seen in the trench section is uniform between $-1$ and $1$. Since $u=q/\sqrt{1-q^2}$, and the largest admitted $q$ is $w/\sqrt{z^2+w^2}$,

$$R_c(z)=\frac12\int_0^{w/\sqrt{z^2+w^2}}\frac{q\,dq}{\sqrt{1-q^2}}=\frac12\left[1-\frac{z}{\sqrt{z^2+w^2}}\right].$$

This is one half at the mouth and falls with depth. Its average over the wall is

$$\overline{R_c}=\frac{h+w-\sqrt{h^2+w^2}}{2h}=\frac{6-5.099}{10}=0.090 .$$

Even a fully randomised flux, travelling straight after it enters, underdoses this trench's sidewalls elevenfold.

## Beside a real doping process

The example resembles low-pressure plasma doping of silicon from BF$_3$. Its parameters are rough typical values, except that 0.5 mTorr is at the low end; processes at several millitorr are less collisionless. Real trenches break the ideal assumptions in ways that can exceed the tiny ballistic dose:

- **Taper.** A wall leaning by $\alpha$ receives, per unit of its own area, a fraction $\sin\alpha$ of the top dose from vertical ions. One degree gives 0.0175. The energy of motion into such a wall is only $eV_0\sin^2\alpha$, or 1.5 eV, so on a smooth wall this too is arrival rather than implantation.
- **Gas scattering.** With a rough cross section of $5\times10^{-15}\ \mathrm{cm^2}$, the mean free path is 12.4 cm and $1-e^{-2.66/12.4}=0.19$ of the ions collide. If each collided ion followed the broad cosine law, the wall average would be 0.017, with 0.096 at the mouth. This is a generous assumption, because the field keeps pulling collided ions towards the wafer.
- **Re-emission from the floor.** If 10% of the dopant leaves the floor with a cosine distribution, the same geometry gives 0.009.

Simply added to $R$, these estimates give 0.045, or $4.5\times10^{13}\ \mathrm{cm^{-2}}$. That is fifty times the thermal dose, yet still 22 times below the top dose. The sum is rough and somewhat too high: on a leaning wall the thermal spread hardly changes the taper dose, and ions that have collided should not also be counted as vertical. Under these assumptions the dose arriving at the sidewall depends more on taper, scattering and re-emission than on the thermal spread of the ions. At ten times the pressure, with the sheath held fixed, the free path would be 1.2 cm and most ions would collide, so the collisionless value of $R$ should not be used.

Two other effects are smaller. Ions with $T_i=0.5$ V would raise $R$ to $2.8\times10^{-3}$. The steady sheath is also an approximation: it settles in roughly $s/u_B=11$ µs of a 100 µs pulse. When the pulse begins, electrons leave a layer of nearly stationary ions of thickness $s_0=\sqrt{2\varepsilon_0V_0/(en)}=0.74$ cm. These ions number about 3% of those supplied later by the Bohm flux. In the initial field, held frozen, an ion starting at height $y$ gains $V_0[1-(1-y/s_0)^2]$. Its angle scales as the inverse square root of that energy, and with $q=1-y/s_0$ the average factor by which the angle is enlarged is $\int_0^1dq/\sqrt{1-q^2}=\pi/2$. So small a group, with angles larger by so modest a factor, changes $R$ by only a few per cent. Ions uncovered later, as the sheath grows, are not included in this estimate.

The model also omits charging of insulating layers, deposition from neutral radicals, and ions that arrive between pulses. If the plasma stays on, those ions fall through a floating sheath of only about 15 V, for which the formula for $R$ gives roughly 0.016 of their own flux; they are too slow to implant but add to what arrives. Deposition can coat a sidewall with dopant, but that is film growth followed by diffusion or knock-on, and its uniformity says nothing about the directions of the ions. The numerical output below lists the main values used here.

## Calculated quantities

```
Sheath voltage: 5000 V
Sheath-edge density: 1.0e+10 cm^-3
Electron temperature: 3.0 eV
Transverse ion temperature: 0.05 eV
Trench width, depth, period: 1, 5, 2 um
Top-surface dose: 1.0e+15 cm^-2
Debye length: 129 um
Child sheath thickness: 2.66 cm
Full-equation sheath (from V = Te): 2.80 cm
Sheath thickness / trench width: 2.66e+04
Wafer field, Child: 2.504 kV/cm
Wafer field, full equation: 2.460 kV/cm
Voltage across one trench width: 0.250 V
Relative field change over one width: 1.25e-05
Ripple decay per um, computed: 0.04328
Ripple decay per um, formula: 0.04321
Ripple factor over 10 um: 2.3e-14
Turn at x = w/4, trajectory: 6.259e-06 rad
Turn at x = w/4, formula: 6.259e-06 rad
Largest turn, at the wall: 1.25e-05 rad
Thermal angle sigma: 2.24e-03 rad = 0.128 deg
Sideways drift over the depth: 11.2 nm
Sidewall/top ratio R, formula: 8.92e-04
Sidewall/top ratio R, Monte Carlo: 9.01e-04
Sidewall dose: 8.92e+11 cm^-2
Top dose / sidewall dose: 1121
Mean energy normal to sidewall, MC: 0.050 eV
Broad beam (sigma 0.3), formula: 0.0743
Broad beam (sigma 0.3), Monte Carlo: 0.0743
Density for sheath = trench width: 7.1e+18 cm^-3
Gas density: 1.6e+13 cm^-3
Ion temperature for R = 0.1: 628 eV
Gas pressure: 0.5 mTorr at 300 K
Collision cross section: 5e-15 cm^2
Ion mean free path: 12.4 cm
Share of ions that collide: 0.193
Cosine kernel depth mean, formula: 0.0901
Cosine kernel depth mean, MC: 0.0901
Gas scattering, ratio at mouth: 0.096
Gas scattering, depth-mean ratio: 0.0174
Wall taper 1 deg, ratio: 0.0175
Floor re-emission 10 %, ratio: 0.0090
Ratio R with Ti = 0.5 eV: 2.82e-03
Sum: R + taper + gas mean + floor: 0.045
Sidewall dose with that sum: 4.5e+13 cm^-2
Pulse length: 100 us
Bohm speed: 2.43 km/s
Sheath settling time s/u_Bohm: 11 us
Ion-matrix sheath at pulse start: 0.74 cm
Pulse-start ions / Bohm-flux ions: 0.031
Their mean angle factor: 1.571
```
